# Why the Mean Conduction-Band Force Does Not Set Rashba Splitting: a numerical check

```python
"""
Result under test: the Rashba coefficient of a bound conduction subband is
    alpha = (1/N) * integral psi^2 d(beta)/dz dz   (interface jump included),
    beta  = (P^2/3) * [1/(E-Ev) - 1/(E-Ev+so)],
and is not given by the mean conduction-band force, which is zero for a
constant mass once the wall force is counted. Spin splitting = 2*alpha*k
at small k.

Symbols: z depth (barrier z<0, semiconductor z>0); Ec, Ev band edges; so
spin-orbit gap; P Kane coupling, P^2 = EP*hbar^2/(2 m0); psi conduction
envelope; N norm of all band components; uc, uv conduction and valence steps
(uv>0: valence edge lower in the barrier); gamma = hbar^2/(2 m).
Internal units: eV and nm. A force of 0.1 eV/nm is 1 MV/cm per unit charge.
"""
import math
import numpy as np
import scipy.sparse as sp
from scipy import constants as si
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import erfc

C0 = si.hbar**2 / (2 * si.m_e * si.e) * 1e18       # hbar^2/(2 m0), eV nm^2
KT = si.k * 300 / si.e                            # eV

# Rough typical inputs for an InGaAs channel under aluminium oxide
gap, so_gap, mass = 0.74, 0.33, 0.043
doping_cm3, bending, eps_s, eps_ox = 1e18, 0.75, 13.9, 9.0
hole_mass, oxide_nm = 0.45, 4.0
width = math.sqrt(2 * eps_s * si.epsilon_0 * bending
                  / (si.e * doping_cm3 * 1e6)) * 1e9
field = 2 * bending / width                       # eV/nm
kane_energy = 3 / mass / (2 / gap + 1 / (gap + so_gap))
main = dict(eg=gap, so=so_gap, ep=kane_energy, epb=kane_energy,
            uc=2.2, uv=3.6, sob=0.0)


def bend(z):
    """Depletion potential energy; flat in the barrier and the neutral bulk."""
    x = np.clip(z, 0.0, width)
    return field * x * (1 - x / (2 * width))


def edges(mat, z, grade=0.0):
    """Ec, Ev, spin-orbit gap and P^2 for a sharp or graded interface."""
    b = 0.5 * erfc(z / grade) if grade else np.heaviside(-z, 0.5)
    v = bend(z)
    return (v + mat["uc"] * b, v - mat["eg"] - mat["uv"] * b,
            mat["so"] + (mat["sob"] - mat["so"]) * b,
            C0 * (mat["ep"] + (mat["epb"] - mat["ep"]) * b))


def edge_slopes(mat, z, grade):
    d = 1e-4
    up, down = edges(mat, z + d, grade), edges(mat, z - d, grade)
    return [(u - w) / (2 * d) for u, w in zip(up, down)]


# ---- Road 1: multiband Hamiltonian, no elimination of valence bands ----
# Spin is quantized along y; k is along x. Mirror symmetry gives two blocks.
pauli = [np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex),
         np.array([[0, 1], [1, 0]], complex)]     # sigma_x, sigma_y, sigma_z
ang = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    ang[a, b, c], ang[a, c, b] = -1j, 1j
LS = sum(np.kron(ang[i], pauli[i]) for i in range(3))
BLOCK = {1: [0, 4, 3], -1: [1, 5, 2]}             # orbitals X, Z, Y
assert np.allclose(LS[np.ix_(BLOCK[1], BLOCK[-1])], 0)
assert np.allclose(np.linalg.eigvalsh(LS), [-2, -2, 1, 1, 1, 1])


def multiband(mat, spin, k, guess, h=0.025, zb=4.0, grade=0.0):
    """Eigenvalue near guess; conduction nodes, valence at half nodes."""
    z = h * np.arange(-round(zb / h), round((width + 10) / h) + 1)
    n = len(z)
    zh = np.append(z - h / 2, z[-1] + h / 2)
    ec = edges(mat, z, grade)[0]
    _, ev, so, p2 = edges(mat, zh, grade)
    diff = sp.diags([np.ones(n), -np.ones(n)], [0, -1], shape=(n + 1, n)) / h
    mean = sp.diags([np.ones(n), np.ones(n)], [0, -1], shape=(n + 1, n)) / 2
    p = sp.diags(np.sqrt(p2))
    couple = sp.vstack([k * (p @ mean), -1j * (p @ diff),
                        sp.csr_matrix((n + 1, n))])
    ls = LS[np.ix_(BLOCK[spin], BLOCK[spin])]

    def valence(e, s):
        return (sp.kron(sp.identity(3), sp.diags(e - s / 3))
                + sp.kron(sp.csr_matrix(ls), sp.diags(s / 3)))

    ham = sp.bmat([[sp.diags(ec), couple.conj().T],
                   [couple, valence(ev, so)]], format="csc").astype(complex)
    val, vec = eigsh(ham, k=1, sigma=guess + 1e-3,
                     v0=np.ones(ham.shape[0], complex))
    vec = vec[:, 0] / np.linalg.norm(vec[:, 0])
    cond, hole = vec[:n], vec[n:]
    out = dict(E=val[0], z=z, cond=cond)
    if grade:
        dc = edge_slopes(mat, z, grade)[0]
        _, dv, ds, _ = edge_slopes(mat, zh, grade)
        out["fc"] = float(np.sum(abs(cond)**2 * dc))
        out["fv"] = float(np.vdot(hole, valence(dv, ds) @ hole).real)
    return out


def split_alpha(mat, guess, k=0.02, **kw):
    plus = multiband(mat, 1, k, guess, **kw)["E"]
    minus = multiband(mat, -1, k, guess, **kw)["E"]
    return (minus - plus) / (2 * k), (plus + minus) / 2


# ---- Road 2: eliminated equation, shooting and quadrature ----
def kane_coeffs(E, ev, so, p2):
    """gamma, beta, -d(gamma)/dE, d(beta)/dEv."""
    g8, g7 = 1 / (E - ev), 1 / (E - ev + so)
    return (p2 * (2 * g8 + g7) / 3, p2 * (g8 - g7) / 3,
            p2 * (2 * g8**2 + g7**2) / 3, p2 * (g8**2 - g7**2) / 3)


def shooting(mat):
    p2, p2b = C0 * mat["ep"], C0 * mat["epb"]

    def barrier(E):
        co = kane_coeffs(E, -mat["eg"] - mat["uv"], mat["sob"], p2b)
        return co, math.sqrt((mat["uc"] - E) / co[0])

    def inward(E):
        co = kane_coeffs(E, bending - mat["eg"], mat["so"], p2)
        kap = math.sqrt((bending - E) / co[0])

        def rhs(z, y):
            v = field * z * (1 - z / (2 * width))
            dv = field * (1 - z / width)
            g, _, w, db = kane_coeffs(E, v - mat["eg"], mat["so"], p2)
            slope, dens = y[1] / g, y[0]**2
            return [slope, (v - E) * y[0], -dens, -db * dv * dens,
                    -dv * dens, -w * slope**2, -slope**2]

        start = [1.0, -co[0] * kap, 1 / (2 * kap), 0.0, 0.0,
                 co[2] * kap / 2, kap / 2]
        return solve_ivp(rhs, (width, 0.0), start, method="DOP853",
                         rtol=1e-9, atol=1e-10).y[:, -1]

    def mismatch(E):
        y = inward(E)
        co, kap = barrier(E)
        return (y[1] - co[0] * kap * y[0]) / math.hypot(y[0], y[1])

    top = max(bending - mat["eg"], -mat["eg"] - mat["uv"], 0.0)
    scan = np.linspace(top + 0.02, min(bending, mat["uc"]) - 0.02, 24)
    last = mismatch(scan[0])
    for lo, hi in zip(scan[:-1], scan[1:]):
        now = mismatch(hi)
        if last * now < 0:
            break
        last = now
    else:
        raise RuntimeError("no bound level found")
    E = brentq(mismatch, lo, hi, xtol=1e-11)
    y = inward(E)
    cb, kap = barrier(E)
    dens0 = y[0]**2
    cond = y[2] + dens0 / (2 * kap)
    norm = cond + y[5] + cb[2] * kap * dens0 / 2
    beta_s = kane_coeffs(E, -mat["eg"], mat["so"], p2)[1]
    bulk, wall = y[3] / norm, (beta_s - cb[1]) * dens0 / norm
    return dict(E=E, bulk=bulk, wall=wall, alpha=bulk + wall,
                field_c=y[4] / cond, dens0=dens0 / norm, kap=kap,
                kz2=y[6] / y[2], cond=cond / norm)


# ---- Single band: force balance with constant mass and with a mass step ----
def single_band(gs, gb, h=0.025):
    z = h * np.arange(-round(6 / h), round((width + 20) / h) + 1)
    zh = np.append(z - h / 2, z[-1] + h / 2)
    g = np.where(zh > 0, gs, gb)
    v = edges(main, z)[0]
    E, psi = eigh_tridiagonal((g[1:] + g[:-1]) / h**2 + v, -g[1:-1] / h**2,
                              select="i", select_range=(0, 2))
    psi = psi / math.sqrt(h)
    dv = np.where((z >= 0) & (z < width), field * (1 - z / width), 0.0)
    i0 = int(np.argmin(abs(z)))
    dv[i0] /= 2
    inside = h * (psi**2).T @ dv
    wall = -main["uc"] * psi[i0]**2
    flux = gs * (psi[i0 + 1] - psi[i0]) / h + h / 2 * E * psi[i0]
    return E, inside, wall, flux


gs, gb = C0 / mass, C0 / 0.2
E_const, f_in, f_wall, _ = single_band(gs, gs)
assert np.all(abs(f_in + f_wall) < 3e-3 * f_in)
_, s_in, s_wall, flux = single_band(gs, gb)
step_law = flux**2 * (1 / gs - 1 / gb)
assert np.all(abs(s_in + s_wall - step_law) < 1e-2 * abs(step_law))

# ---- Oxide barrier: direct splitting against the alpha formula ----
ref = shooting(main)
ground = multiband(main, 1, 0.0, ref["E"])
wave = ground["cond"]
peak = wave[np.argmax(abs(wave))]
assert np.min((wave / peak).real) > -1e-5          # nodeless: lowest subband
assert abs(ground["E"] - ref["E"]) < 5e-4
alpha_direct, E_pair = split_alpha(main, ref["E"])
assert abs(alpha_direct / ref["alpha"] - 1) < 1e-2
gamma_par = (E_pair - ground["E"]) / 0.02**2

# ---- Other barriers: finite beta in the barrier, and a different P ----
low = {**main, "uc": 0.5, "uv": 0.2, "sob": 0.30}
half_p = {**main, "epb": kane_energy / 2}
results = []
for mat, zb in ((low, 15.0), (half_p, 4.0)):
    r = shooting(mat)
    a, _ = split_alpha(mat, r["E"], zb=zb)
    assert abs(a / r["alpha"] - 1) < 1e-2
    results.append(r)

# ---- Graded interface: zero total force, finite splitting ----
grade = 0.3
soft = multiband(main, 1, 0.0, ref["E"], grade=grade)
assert abs(soft["fc"] + soft["fv"]) < 1e-2 * field
alpha_soft, _ = split_alpha(main, soft["E"], grade=grade)


def beta_at(z):
    _, ev, so, p2 = edges(main, z, grade)
    return kane_coeffs(soft["E"], ev, so, p2)[1]


dbeta = (beta_at(soft["z"] + 1e-4) - beta_at(soft["z"] - 1e-4)) / 2e-4
alpha_soft_formula = float(np.sum(abs(soft["cond"])**2 * dbeta))
assert abs(alpha_soft / alpha_soft_formula - 1) < 1e-2

# ---- Wide-gap limit: valence step sets the ratio alpha/(A field) ----
ratios = {}
for uv in (0.25, -0.5):
    for n in (8, 128):
        mat = dict(eg=n * gap, so=n * so_gap, sob=n * so_gap,
                   ep=n * kane_energy, epb=n * kane_energy, uc=0.5, uv=uv)
        r = shooting(mat)
        a, _ = split_alpha(mat, r["E"], h=0.05, zb=20.0)
        A = C0 * mat["ep"] / 3 * (1 / mat["eg"]**2
                                  - 1 / (mat["eg"] + mat["so"])**2)
        ratios[uv, n] = a / (A * r["field_c"])
    assert abs(ratios[uv, 128] - (1 + uv / 0.5)) < 0.03

# ---- Sizes of neglected effects ----
cold = shooting({**main, "eg": 0.80})
strong_p = shooting({**main, "ep": 25.0, "epb": 25.0})
E0, alpha = ref["E"], ref["alpha"]
valence_top = bending - gap
Nv = 2 * (hole_mass * si.m_e * si.k * 300 / (2 * math.pi * si.hbar**2))**1.5
fermi = valence_top + KT * math.log(Nv / (doping_cm3 * 1e6))
n_mobile = KT / (2 * math.pi * gamma_par) * math.log1p(
    math.exp(-(E0 - fermi) / KT)) * 1e14
n_depl = doping_cm3 * width * 1e-7
assert E0 > valence_top and n_mobile < 0.05 * n_depl
f_ox = eps_s * field / eps_ox
k_th = math.sqrt(KT / gamma_par)
m_par = C0 / gamma_par
broad = si.hbar / (0.1 * m_par * si.m_e)           # mobility 1000 cm2/Vs
coulomb = si.e / (4 * math.pi * si.epsilon_0) * 1e9
image = coulomb * (eps_s - eps_ox) / (eps_s + eps_ox) / (4 * eps_s * 5.0)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Gap, rough input", gap, "eV", ".2f")
show("Spin-orbit gap, rough input", so_gap, "eV", ".2f")
show("Edge mass, rough input", mass, "m0", ".3f")
show("Acceptor doping", doping_cm3, "cm^-3", ".1e")
show("Band bending", bending, "eV", ".2f")
show("Conduction step, rough input", main["uc"], "eV", ".1f")
show("Valence step, rough input", main["uv"], "eV", ".1f")
show("Permittivity, semiconductor", eps_s, "", ".1f")
show("Permittivity, oxide", eps_ox, "", ".1f")
show("Kane energy from edge mass", kane_energy, "eV", ".2f")
show("Depletion width", width, "nm", ".2f")
show("Surface field", field * 10, "MV/cm", ".3f")
for i in range(3):
    print(f"Constant mass level {i}: E {E_const[i]:.4f} eV, field "
          f"{10*f_in[i]:.4f}, wall {10*f_wall[i]:.4f} MV/cm")
show("Mass step (barrier 0.2 m0), net force", 10 * (s_in + s_wall)[0], "MV/cm")
show("Same from mass-step law", 10 * step_law[0], "MV/cm")
show("Kane subband energy, shooting", E0, "eV", ".5f")
show("Kane subband energy, multiband", ground["E"], "eV", ".5f")
show("Conduction weight of state", ref["cond"])
show("Interface density psi(0)^2/N", ref["dens0"], "nm^-1", ".5f")
show("alpha, field part", ref["bulk"], "eV nm", ".5f")
show("alpha, interface part", ref["wall"], "eV nm", ".5f")
show("alpha, total formula", alpha, "eV nm", ".5f")
show("alpha, total formula", alpha * 10, "eV angstrom")
show("alpha, multiband splitting", alpha_direct, "eV nm", ".5f")
show("alpha, low semiconductor barrier", results[0]["alpha"], "eV nm", ".5f")
show("alpha, oxide Kane energy halved", results[1]["alpha"], "eV nm", ".5f")
show("Interface grading length", grade, "nm", ".1f")
show("alpha, graded interface", alpha_soft, "eV nm", ".5f")
show("Graded: conduction mean force", 10 * soft["fc"], "MV/cm")
show("Graded: valence mean force", 10 * soft["fv"], "MV/cm")
for (uv, n), r in ratios.items():
    print(f"alpha/(A field), uc 0.5, uv {uv} eV, gap x{n}: {r:.4f}")
show("alpha, gap 0.80 eV (cold)", cold["alpha"], "eV nm", ".5f")
show("alpha, Kane energy 25 eV", strong_p["alpha"], "eV nm", ".5f")
show("Level above bulk valence edge", E0 - valence_top, "eV", ".3f")
show("Energy gain from bulk to subband", bending - E0, "eV", ".3f")
show("Mobile density at 300 K", n_mobile, "cm^-2", ".2e")
show("Depletion density", n_depl, "cm^-2", ".2e")
show("Oxide field", f_ox * 10, "MV/cm", ".2f")
show("Oxide field / rough breakdown 8 MV/cm", f_ox * 10 / 8, "", ".2f")
show("Flat-barrier Kane tunnelling factor, 4 nm oxide", math.exp(-2*ref["kap"]*oxide_nm),
     "", ".1e")
show("Oxide tilt over density decay", f_ox / (2 * ref["kap"]), "eV", ".4f")
show("Image energy at 5 nm", image, "eV", ".4f")
show("Bulk-inversion term, rough 0.027 eV nm^3", 0.027 * ref["kz2"],
     "eV nm", ".5f")
show("Constant-mass minus Kane energy", E_const[0] - E0, "eV")
show("Satellite bulk edge (rough 0.5 eV), unconfined, above level", 0.5 - E0, "eV", ".3f")
show("Free-electron term / edge inverse mass", mass, "", ".3f")
show("Dopant number fluctuation in W^3",
     1 / math.sqrt(doping_cm3 * 1e-21 * width**3), "", ".3f")
show("In-plane mass", m_par, "m0")
show("Linear-law splitting at thermal k", 2 * alpha * k_th, "eV", ".5f")
show("Thermal energy at 300 K", KT, "eV", ".5f")
show("Broadening at rough 1000 cm2/Vs", broad, "eV", ".5f")
print("no test failed")
```

Output:

```
Gap, rough input: 0.74 eV
Spin-orbit gap, rough input: 0.33 eV
Edge mass, rough input: 0.043 m0
Acceptor doping: 1.0e+18 cm^-3
Band bending: 0.75 eV
Conduction step, rough input: 2.2 eV
Valence step, rough input: 3.6 eV
Permittivity, semiconductor: 13.9
Permittivity, oxide: 9.0
Kane energy from edge mass: 19.18 eV
Depletion width: 33.94 nm
Surface field: 0.442 MV/cm
Constant mass level 0: E 0.2408 eV, field 0.3898, wall -0.3897 MV/cm
Constant mass level 1: E 0.4211 eV, field 0.3412, wall -0.3411 MV/cm
Constant mass level 2: E 0.5525 eV, field 0.2952, wall -0.2951 MV/cm
Mass step (barrier 0.2 m0), net force: -0.9551 MV/cm
Same from mass-step law: -0.9571 MV/cm
Kane subband energy, shooting: 0.21054 eV
Kane subband energy, multiband: 0.21057 eV
Conduction weight of state: 0.9465
Interface density psi(0)^2/N: 0.05954 nm^-1
alpha, field part: 0.00684 eV nm
alpha, interface part: 0.00393 eV nm
alpha, total formula: 0.01077 eV nm
alpha, total formula: 0.1077 eV angstrom
alpha, multiband splitting: 0.01075 eV nm
alpha, low semiconductor barrier: 0.00842 eV nm
alpha, oxide Kane energy halved: 0.01332 eV nm
Interface grading length: 0.3 nm
alpha, graded interface: 0.01142 eV nm
Graded: conduction mean force: -0.4615 MV/cm
Graded: valence mean force: 0.4615 MV/cm
alpha/(A field), uc 0.5, uv 0.25 eV, gap x8: 1.3993
alpha/(A field), uc 0.5, uv 0.25 eV, gap x128: 1.4932
alpha/(A field), uc 0.5, uv -0.5 eV, gap x8: -0.0154
alpha/(A field), uc 0.5, uv -0.5 eV, gap x128: -0.0008
alpha, gap 0.80 eV (cold): 0.00919 eV nm
alpha, Kane energy 25 eV: 0.01344 eV nm
Level above bulk valence edge: 0.201 eV
Energy gain from bulk to subband: 0.539 eV
Mobile density at 300 K: 1.75e+09 cm^-2
Depletion density: 3.39e+12 cm^-2
Oxide field: 0.68 MV/cm
Oxide field / rough breakdown 8 MV/cm: 0.09
Flat-barrier Kane tunnelling factor, 4 nm oxide: 5.9e-13
Oxide tilt over density decay: 0.0097 eV
Image energy at 5 nm: 0.0011 eV
Bulk-inversion term, rough 0.027 eV nm^3: 0.00152 eV nm
Constant-mass minus Kane energy: 0.0303 eV
Satellite bulk edge (rough 0.5 eV), unconfined, above level: 0.289 eV
Free-electron term / edge inverse mass: 0.043
Dopant number fluctuation in W^3: 0.160
In-plane mass: 0.0501 m0
Linear-law splitting at thermal k: 0.00397 eV
Thermal energy at 300 K: 0.02585 eV
Broadening at rough 1000 cm2/Vs: 0.02312 eV
no test failed
```
